Intramolecular hydrogen scrambling in a metal ethyl labelled as CH2CD3

**Problem**

A metal ethyl is prepared as M–CH₂–CD₃. The carbon bound to the metal is called alpha, the other beta. The group undergoes beta elimination: a beta H or D moves to the metal, leaving a hydride or deuteride and a bound ethene. The ethene can turn on the metal, and the hydrogen can return to either carbon. No ethene leaves, and no hydrogen is exchanged with other molecules or ligands.

(a) Take the isotope energies of the ethyl to be negligible. Show that, after complete scrambling, the molecules with zero, one and two alpha deuteriums are present in the ratio 1:6:3.

(b) Elimination is slower for D than for H. Does this alter the ratio? Find how the composition approaches its limit, and evaluate it at 400 K for elimination barriers of 1.20 eV per beta H and 1.23 eV per beta D.

(c) How does the ratio change if an alpha D costs a small energy ε relative to a beta D, or if hydrogen is exchanged freely among many ethyls?

**Solution**

**(a) The moves and the count**

Label the five hydrogen atoms a, b, c, d, e, regardless of isotope. Let a and b be on the alpha carbon and c, d, e on the beta carbon. If e moves to the metal, the ethene has one end carrying a, b and another carrying c, d:

M–C(ab)–C(cde) ⇌ M(e)[C(ab)=C(cd)] ⇌ M–C(cd)–C(abe)

On the right, e has joined the carbon carrying a and b, and the metal has bound the other carbon. The new alpha pair is therefore cd. Moving c or d instead gives the alpha pair de or ce. Each move replaces the alpha pair by one that shares no atom with it.

These moves reach every pair. For example,

ab → de → ac

is allowed, because neither step keeps an atom of the preceding pair. Two moves have replaced b by c. Any single alpha atom can be replaced in this way, so repetition connects any two pairs. If the ethene could not turn, e would return to the carbon it came from and nothing would be scrambled.

There are 5! = 120 ways to put the labelled atoms on the five sites. Each choice of alpha pair accounts for 2!·3! = 12 of them, the orders within the two groups. All pairs have this same factor, so it suffices to count pairs:

C(5,2) = 5·4/2 = 10

At thermal equilibrium a labelled state of free energy G has a weight proportional to exp(−G/k_BT). Negligible isotope energies mean that all ten pairs have the same G, hence the same probability, 1/10. Free rotation of the methyl group lets its three sites be treated together.

The group contains three D and two H. To have n deuteriums on the alpha carbon, choose n of the three D and 2 − n of the two H:

N(n) = C(3,n) C(2,2−n)

N(0) = 1·1 = 1

N(1) = 3·2 = 6

N(2) = 3·1 = 3

The required ratio is thus 1:6:3, or 10 % CH₂CD₃, 60 % CHD–CHD₂ and 30 % CD₂–CH₂D, with the alpha carbon written first. The mean number of alpha deuteriums is

(0·1 + 1·6 + 2·3)/10 = 1.2

which equals two sites times the deuterium fraction 3/5.

The ratio counts molecules. Proton signal intensity weights them by their alpha H atoms, 2, 1 and 0, so the alpha signals of the first two species stand as 2·1 : 1·6 = 1:3, and the third has no alpha proton signal.

**(b) Isotope effects on the rate**

A barrier affects the forward and backward passage over it alike. At equilibrium, detailed balance requires

w_i k(i→j) = w_j k(j→i)

where w is the population of a state and k a rate constant. With fixed free energies of i and j, a change of the barrier multiplies both rate constants by the same factor, and the populations stay as they were. "Negligible isotope energies" is thus a condition on the stable arrangements and not on the transition states.

To follow the approach to equilibrium, suppose that the ethene intermediate is short-lived and returns its hydrogen to either carbon with equal probability. Secondary isotope effects, due to atoms that do not move to the metal, are neglected here. Let k_H and k_D be the rate constants, per beta H or beta D, for elimination followed by return to the other carbon. Each is half the corresponding elimination rate constant.

The two beta atoms left behind become the new alpha pair, which fixes the transitions:

- Zero alpha D: the beta atoms are DDD. Moving any one leaves DD, so 0→2 has rate 3k_D.
- One alpha D: the beta atoms are HDD. Moving H leaves DD, so 1→2 has rate k_H. Moving a D leaves HD and does not change the count.
- Two alpha D: the beta atoms are HHD. Moving D leaves HH, so 2→0 has rate k_D. Moving either H leaves HD, so 2→1 has rate 2k_H.

With fractions p₀, p₁ and p₂,

dp₀/dt = −3k_D p₀ + k_D p₂

dp₁/dt = 2k_H p₂ − k_H p₁

p₂ = 1 − p₀ − p₁

Setting the first two derivatives to zero gives p₂ = 3p₀ and p₁ = 2p₂ = 6p₀. The rate constants cancel, and the ratio is again 1:6:3.

Now substitute p₂ into the first two equations:

dp₀/dt = k_D − 4k_D p₀ − k_D p₁

dp₁/dt = 2k_H − 2k_H p₀ − 3k_H p₁

Write u = p₀ − 1/10 and v = p₁ − 3/5. The constant terms cancel, since 1 − 4/10 − 3/5 = 0 and 2 − 2/10 − 9/5 = 0:

du/dt = −4k_D u − k_D v

dv/dt = −2k_H u − 3k_H v

A solution in which u and v both vary as exp(−λt) requires

(4k_D − λ)(3k_H − λ) − 2k_H k_D = 0

λ² − (4k_D + 3k_H)λ + 10k_H k_D = 0

The discriminant is (4k_D − 3k_H)² + 8k_H k_D, which is positive. The two rates are therefore real, and they are positive because their sum and product are.

For k_H = k_D = k the equation becomes λ² − 7kλ + 10k² = 0, so λ = 2k or 5k. The equation for u gives v = (λ/k − 4)u, hence v = −2u for the slow mode and v = u for the fast one. If their initial amplitudes in u are A and B, the pure CH₂CD₃ start requires

A + B = 9/10

−2A + B = −3/5

Subtraction gives 3A = 3/2, so A = 1/2 and B = 2/5. Therefore

p₀ = 1/10 + (1/2)e^(−2kt) + (2/5)e^(−5kt)

p₁ = 3/5 − e^(−2kt) + (2/5)e^(−5kt)

p₂ = 3/10 + (1/2)e^(−2kt) − (4/5)e^(−5kt)

At short times p₂ ≈ 3kt while p₁ ≈ 3(kt)²: the first swap produces CD₂–CH₂D, and a second is needed for CHD–CHD₂. The CD₂ fraction also passes above its final value. Its derivative vanishes when e^(3kt) = 4, where p₂ = 3/10 + (3/10)·4^(−2/3) ≈ 0.42.

**Numbers at 400 K**

Transition-state theory with unit transmission gives, for barrier E,

k = (1/2)(k_BT/h) exp(−E/k_BT)

The leading 1/2 is the chance of return to the other carbon. With k_BT = 34.47 meV, the elimination rates are 6.33×10⁻³ s⁻¹ per beta H and 2.65×10⁻³ s⁻¹ per beta D. Halving them gives

k_H = 3.166×10⁻³ s⁻¹

k_D = 1.326×10⁻³ s⁻¹

k_H/k_D = exp(30/34.47) = 2.39

The relaxation rates have the sum 4k_D + 3k_H = 1.480×10⁻² s⁻¹ and the product 10k_H k_D = 4.20×10⁻⁵ s⁻². Solving the quadratic gives 3.82×10⁻³ and 1.10×10⁻² s⁻¹. The fractions with zero, one and two alpha D are

100 s: 0.688, 0.079, 0.233

300 s: 0.365, 0.320, 0.316

1000 s: 0.118, 0.580, 0.302

3000 s: 0.100, 0.600, 0.300

At 300 s the three species are nearly equally abundant, so a sample taken then would not show 1:6:3. The CD₂ fraction peaks at 0.317 after 346 s, a smaller excess than for equal rate constants. All fractions stay within 0.01 of their limits from 1183 s (19.7 min) onward.

**(c) Unequal energies and exchange between ethyls**

If each alpha D adds the same energy ε, a state with n alpha deuteriums acquires the factor xⁿ, where x = exp(−ε/k_BT). The ratio becomes

1 : 6x : 3x²

It returns to 1:6:3 when |ε| ≪ k_BT. For positive ε and falling temperature, the equilibrium shifts towards CH₂CD₃.

A rough size for ε follows from zero-point energy. Treat each C–H unit as local oscillators whose wavenumbers sum to S_α or S_β. Deuteration multiplies them by r, the square root of the ratio of C–H to C–D reduced masses, r = 0.7342. Compare D on alpha and H on beta with the reverse:

ε = (hc/2)[(rS_α + S_β) − (S_α + rS_β)] = (hc/2)(1 − r)(S_β − S_α)

Deuterium thus favours the site with the larger wavenumber sum. For a chosen difference S_β − S_α = 150 cm⁻¹,

ε/hc = 0.5 · 0.2658 · 150 cm⁻¹ = 19.9 cm⁻¹

or 2.47 meV. At 400 K, x = exp(−2.47/34.47) = 0.931, and the ratio becomes 1:5.58:2.60. The fractions are 0.109, 0.608 and 0.283. This estimate omits thermal excitation of the modes, and a difference of opposite sign would reverse the shift.

If hydrogen is instead exchanged completely among very many such ethyls, an ethyl need not keep three D. If the isotope energies are again negligible, each alpha site holds D with probability 3/5, independently of the other:

(2/5)² : 2(2/5)(3/5) : (3/5)² = 4:12:9

A count of all atom pairs in a pool of 200 ethyls gives 0.160, 0.480 and 0.360, in agreement to three decimals. The mean is again (12 + 18)/25 = 1.2 alpha deuteriums. With negligible isotope energies, a measurement of the total alpha deuterium content at equilibrium therefore cannot distinguish the two kinds of scrambling; the distribution over species can.

**Limits of the model**

The barriers are chosen round values, not data for a particular compound. The time scale is sensitive to them: raising both by 0.10 eV at 400 K lengthens it by exp(100/34.47) ≈ 18. With the barriers held fixed, cooling to 350 K extends the settling time to 59.5 h. Tunnelling works the other way. The Wigner correction multiplies a rate by 1 + (hcν/k_BT)²/24, where ν is the magnitude of the imaginary wavenumber of the barrier mode. For a chosen 1000 cm⁻¹ for H, and r times this for D, the factors at 400 K are 1.54 and 1.29, and the settling time falls to roughly 900 s. This is a rough size, since the correction is a leading-order one and is not small here. None of these changes moves the equilibrium ratio.

The assumption that ethene stays bound can also fail. If 0.1 % of eliminations end in its loss, 1.37 % of the ethyl has gone by 1183 s, and at that time the fractions among the survivors differ by at most 1.6×10⁻⁴ from those without loss. That loss probability is chosen, not known for a given complex. Where a gas stream or vacuum removes ethene before it can reinsert, elimination is no longer reversible and the ratio 1:6:3 need not be reached. The isotope energy does move the final composition, by up to 0.017 in a fraction for the difference of 150 cm⁻¹ chosen in (c). The numerical output lists the values used.

Calculated quantities

```
Order of all lists: zero, one, two alpha D
Labelled ethyl states: 10
Hydride-ethene intermediates: 15
Arrangements counted: 1  6  3
Equilibrium fractions: 0.1000  0.6000  0.3000
Mean alpha D number: 1.20
Fractions, network with random barriers: 0.100000  0.600000  0.300000
Separate parts, ethene turning: 1
Separate parts, ethene not turning: 10
Temperature: 400 K
Thermal energy kBT: 34.47 meV
Elimination barrier, H: 1.20 eV
Elimination barrier, D: 1.23 eV
Elimination rate per beta H: 6.332e-03 1/s
Elimination rate per beta D: 2.652e-03 1/s
Swap rate kH: 3.166e-03 1/s
Swap rate kD: 1.326e-03 1/s
Isotope effect kH/kD: 2.39
Slow relaxation rate: 3.824e-03 1/s
Fast relaxation rate: 1.098e-02 1/s
Fractions at 100 s: 0.6879  0.0789  0.2333
Fractions at 300 s: 0.3647  0.3196  0.3157
Fractions at 1000 s: 0.1180  0.5799  0.3021
Fractions at 3000 s: 0.1000  0.6000  0.3000
Largest two-D fraction: 0.317
Time of largest two-D fraction: 346 s
Time to stay within 0.01 of limits: 1183 s
The same time in minutes: 19.7 min
Mode sum difference, beta - alpha: 150 cm^-1
C-D to C-H frequency ratio: 0.7342
Energy of alpha D over beta D: 2.47 meV
Boltzmann factor x: 0.9308
Ratio with isotope energy: 1.00  5.58  2.60
Fractions with isotope energy: 0.1089  0.6081  0.2830
Ethene loss per elimination: 0.1 %
Ethyl lost by the settling time: 1.37 %
Largest fraction shift from loss: 1.6e-04
Barrier mode for H, magnitude: 1000 cm^-1
Wigner factor, H: 1.54
Wigner factor, D: 1.29
Settling time with Wigner factors: 877 s
Settling time at 350 K: 59.5 h
Fractions, pool of 200 ethyls: 0.1598  0.4805  0.3598
```
